THIRD-NEIGHBOUR HOPPING AND THE 2t PEAK OF GRAPHENE

A graphene layer with hopping t between nearest neighbours has a joint density of states that diverges logarithmically at the photon energy ħω = 2t. The assumption examined here is that electrons hop between nearest neighbours alone. When it is dropped, second-neighbour hopping leaves the joint density of states unchanged as long as the lower band is full and the upper band empty, while a third-neighbour hopping t₃ moves the divergence to 2(t − 3t₃). The strength of the logarithm does not change to first order in t₃.

1. Model and conventions

The honeycomb cell holds two atoms, A and B, each with one orbital. The orbitals are orthonormal and their energy is the zero of energy. The Hamiltonian has the matrix element −t, with t > 0, between nearest neighbours. Electrons are independent, and the sheet is infinite and unstrained.

Let δ₁, δ₂, δ₃ be the vectors from an A atom to its three B neighbours. Their sum is zero. With φⱼ = k·δⱼ, therefore, φ₁ + φ₂ + φ₃ = 0. Define

f = exp(iφ₁) + exp(iφ₂) + exp(iφ₃),   w = |f|.

The Hamiltonian matrix at wave vector k has zeros on its diagonal and −tf and its conjugate off the diagonal. Its energies are

E₊ = tw,   E₋ = −tw,   with 0 ≤ w ≤ 3.

Write ⟨…⟩ for the average over the Brillouin zone. Per cell and with both spins counted, the density of states is

ρ(E) = 2⟨δ(E − E₊) + δ(E − E₋)⟩.

The lower band is taken as full and the upper band as empty. The joint density of states counts pairs of a filled lower and an empty upper state at the same k:

J(ħω) = 2⟨δ(ħω − E₊ + E₋)⟩.

It contains no optical matrix element. In the nearest-neighbour model the two energies are mirror images, so ħω = 2tw and

J(ħω) = ½ ρ(ħω/2).

2. The nearest-neighbour result

Coordinates centred on one of the three M points make the integral short. Set

φ₁ − φ₃ = π + p + q,   φ₂ − φ₃ = π + p − q.

When p and q each run from −π to π, they cover the zone twice and uniformly. The zone average is therefore the average over this square. After a common phase factor exp(iφ₃) is removed, f becomes 1 − 2 cos q exp(ip), and

w² = 1 − 4 cos q cos p + 4 cos²q.

Let x = E/t > 0. Since E₊ = tw,

δ(E − tw) = (2x/t) δ(x² − w²).

For fixed q the delta function has two roots in p wherever the square root below is real. With y = 4 cos²q, the average over p is

⟨δ(x² − w²)⟩ₚ = 1 / {π √[4y − (1 + y − x²)²]}.

The bracket factorises:

4y − (1 + y − x²)² = [(1 + x)² − y][y − (1 − x)²].

A uniform distribution of q gives y the density 1/{π√[y(4 − y)]} between 0 and 4. Hence

ρ(E) = (4x/(π²t)) ∫ dy / √{y(4 − y)[(1 + x)² − y][y − (1 − x)²]},

where y runs over the part of 0 < y < 4 in which the bracket is positive.

The four roots under the square root are 0, (1 − x)², (1 + x)² and 4, and the integral runs between the middle two. For roots a > b > c > d, the standard integral from c to b is

(2/√[(a − c)(b − d)]) K(k²),   k² = (b − c)(a − d)/[(a − c)(b − d)],

where K(k²) is the complete elliptic integral of the first kind, written as a function of k². Define

Z₀ = (1 + x)² − (x² − 1)²/4.

For 0 < x < 1 the largest root is 4, and

ρ(E) = (4x/(π²t)) K(4x/Z₀)/√Z₀.

For 1 < x < 3 the largest root is (1 + x)², which exchanges Z₀ and 4x:

ρ(E) = (4x/(π²t)) K(Z₀/4x)/√(4x).

For negative energies x = |E|/t, because the bands are mirror images.

The divergence follows from

Z₀ − 4x = (1 − x)³(3 + x)/4.

As x approaches 1, the argument of K approaches 1 and 1 − k² approaches |1 − x|³/4. With K ≈ ln[4/√(1 − k²)], this gives K ≈ (3/2) ln(4/|1 − x|). Both Z₀ and 4x approach 4, so

ρ(E) ≈ (3/(π²t)) ln(4t/||E| − t|).

The joint density of states is half of this at E = ħω/2:

J(ħω) ≈ (3/(2π²t)) ln(8t/|ħω − 2t|).

3. Where the assumption enters

The derivation uses nearest-neighbour hopping twice.

First, it sets E₊ = tw. The energy then depends on k through w alone, and δ(E − tw) can be exchanged for δ(x² − w²). This exchange leads to the four roots and to the elliptic integral.

Second, it makes E₋ = −E₊. This gives J(ħω) = ½ ρ(ħω/2) and puts the joint peak at twice the energy of the single-band peak.

Longer hops affect these two steps differently. Let the matrix element be −t₂ between second neighbours and −t₃ between third neighbours, with 0 ≤ t₃ < t/5. All other premises stay in place.

4. Second neighbours drop out

A second neighbour lies on the same sublattice, at one of the six vectors δᵢ − δⱼ with i ≠ j. The sum of the six phase factors is w² − 3, because w² = ff* contains these six terms and three terms equal to 1. Both diagonal elements of the Hamiltonian become

D = −t₂(w² − 3).

A diagonal that is the same on both sublattices adds D to both energies. It breaks the mirror symmetry of the bands, but it cancels in E₊ − E₋. The joint density of states therefore does not depend on t₂, as long as the lower band is full and the upper band empty. The density of states ρ(E) has no such protection, since at M, where w = 1, both levels move by 2t₂.

5. Third neighbours remain

The third neighbours of an A atom are the B atoms on the opposite corners of the three adjoining hexagons. One of them is at δ₁ + δ₂ − δ₃ = −2δ₃, and the other two are at −2δ₁ and −2δ₂. Their phase sum is

g = exp(−2iφ₁) + exp(−2iφ₂) + exp(−2iφ₃).

The three phases add to zero, so g can be written in terms of f. Squaring f* gives g plus twice the sum of the products exp(−iφᵢ − iφⱼ) over the three pairs. Each product equals exp(iφₗ) for the remaining index l. Thus

g = (f*)² − 2f.

The off-diagonal element becomes −h, with

h = tf + t₃g = (t − 2t₃)f + t₃(f*)².

The energies are E₊ = D + |h| and E₋ = D − |h|, and a vertical transition costs

ħω = 2|h|.

The modulus of h contains the real part of f³ as well as w. The first step named in section 3 no longer holds, and the elliptic formula does not carry over by a change of t. The position and strength of the divergence can still be found from the surroundings of M.

6. The shift of the peak

In the coordinates p and q, and with the common phase factor removed,

f → 1 − 2 cos q exp(ip),
g → 2 cos 2q + exp(2ip).

At M, p = q = 0. The three terms of f are then 1, −1 and −1, so two of them cancel and f = −1. The three terms of g are all 1, so g = 3. Third neighbours thus act three times as strongly as their hopping suggests, and with the opposite sign:

|h| = t − 3t₃ at M.

To see that M still carries a logarithm, expand h to second order in p and q. Its real part is

−(t − 3t₃) + (t − 2t₃)p² + (t − 4t₃)q²,

and its imaginary part is −2(t − t₃)p. The modulus is the size of the real part plus the square of the imaginary part divided by twice that size:

|h| ≈ (t − 3t₃) + Aₚp² − A_q q²,

Aₚ = (t² + t t₃ − 4t₃²)/(t − 3t₃),
A_q = t − 4t₃.

There is no linear term, and both coefficients are positive for 0 ≤ t₃ < t/5. M is a saddle point of the transition energy, as it was for t₃ = 0. The divergence lies at

ħω = 2(t − 3t₃) = 2t − 6t₃.

This shift is linear in t₃ with no further terms, because h at M is linear in t₃.

7. The strength of the logarithm

Near a saddle the integral of δ(ε − u² + v²) over u and v is needed. For ε > 0 the two roots in u contribute 1/√(ε + v²) together. Integration over −Λ < v < Λ gives 2 asinh(Λ/√ε), which approaches ln(4Λ²/ε) as ε goes to zero. For ε < 0 the roles of u and v are exchanged. In both cases the coefficient of ln(1/|ε|) is 1.

Here ε = ħω − 2(t − 3t₃), u = p√(2Aₚ) and v = q√(2A_q). The change of variables contributes 1/[2√(AₚA_q)]. The square in p and q has area 4π² and contains six saddles, since it covers the three M points twice. These have equal weight, because f and g are symmetric in the three phases. With the factor 2 for spin,

J(ħω) ≈ (3/(2π²√(AₚA_q))) ln(C/|ħω − 2(t − 3t₃)|).

The energy C is not fixed by this local argument. For t₃ = 0 the prefactor returns to 3/(2π²t), in agreement with section 2, and C = 8t.

With τ = t₃/t, the product of the two curvatures is

AₚA_q/t² = 1 − 8τ²(1 − 2τ)/(1 − 3τ).

It has no term linear in τ. One curvature grows as 1 + 4τ, the other shrinks as 1 − 4τ, and the changes cancel. The prefactor is therefore

(3/(2π²t)) (1 + 4τ² + …).

To first order, third-neighbour hopping moves the logarithm and leaves its strength alone.

8. Size of the correction at the 2t peak

Take a model sheet with assumed hoppings t = 3 eV, t₂ = 0.1 eV and t₃ = 0.15 eV. The energies below belong to this model.

Peak with nearest neighbours alone: 6.00 eV.
Peak with t₂ and t₃ included: 5.10 eV.
Shift: 0.900 eV downward, or 15.0 percent of 2t.
Change of the logarithm's prefactor: 1.08 percent upward.

The levels at M show the different roles of the two hoppings. The upper level lies at 2t₂ + (t − 3t₃) = 2.75 eV and the lower one at 2t₂ − (t − 3t₃) = −2.35 eV. They are not placed symmetrically about zero, because t₂ raises both. Their distance is the photon energy of the corrected peak, and t₂ has gone from it.

The shift also matters for the height read at a fixed photon energy. At the corrected peak energy, where the corrected joint density of states diverges, the nearest-neighbour formula gives the finite value 0.151 per eV and cell.

9. The correction depends on how t was set

The comparison above holds t fixed. An engineer who takes t from the low-energy end of the joint density of states fixes another quantity.

At low energy f is small, and h = (t − 2t₃)f + t₃(f*)² reduces to its first term. The condition t₃ < t/5 ensures that |h| has no other zero, since (t − 2t₃) − t₃w then stays positive up to w = 3. The layer behaves at low energy like a nearest-neighbour layer with the hopping

tᵥ = t − 2t₃.

For x → 0 the formula of section 2 has Z₀ → 3/4 and K → π/2. Hence ρ ≈ 4E/(√3 π t²), and with t replaced by tᵥ,

J(ħω) ≈ ħω/(√3 π tᵥ²).

The slope of this line gives tᵥ. A nearest-neighbour model fitted to the slope predicts a peak at 2tᵥ = 2t − 4t₃, while the divergence lies at 2t − 6t₃. The remaining error is 2t₃, one third of the shift at fixed t.

In the model sheet, tᵥ = 2.70 eV. The fitted nearest-neighbour model puts the peak at 5.40 eV, which is 0.300 eV or 5.88 percent above the corrected position.

10. Reading both hoppings from two features

The slope and the peak together determine t and t₃. Let P be the photon energy of the peak. From tᵥ = t − 2t₃ and P = 2(t − 3t₃),

t₃ = tᵥ − P/2,
t = 3tᵥ − P.

As an exercise with made-up readings, let the slope give tᵥ = 2.8 eV and let the peak lie at P = 5.2 eV. Then

t₃ = 0.200 eV,
t = 3.20 eV.

These values satisfy t₃ < t/5, as the derivation requires. Setting P = 2t without the correction would return t = 2.60 eV from the same peak, which is lower than the value from the two features by 3t₃.

The two formulas also carry reading errors. If P is read too high by 0.1 eV while tᵥ is correct, t₃ comes out too low by 0.0500 eV and t too low by 0.1 eV. No reading of the joint density of states gives t₂, because t₂ cancels at every k. It has to come from a quantity that depends on the energies of the two bands separately, such as the mean of the two levels at M, which equals 2t₂.